# How many check bits does a SEC-DED word need?

**Lecturer:** The claim concerns a binary linear code that protects $k$ data bits with $r$ check bits. The decoder must correct every single-bit error and must flag every double-bit error, without being told which of the two occurred. That is the meaning of SEC-DED here. Such a code exists if and only if

$$2^{\,r-1}\ \ge\ k+r .$$

The application is a DRAM module word with $k=$ 64 data bits. The smallest case is $k=1$, and it can be solved completely by hand.

**Student:** One data bit? Then I store three copies and take a majority vote. That is two check bits, and your formula demands $2\ge 3$. I think the formula is too strict.

**Lecturer:** Test your code against both duties. Its codewords are $(0,0,0)$ and $(1,1,1)$. Suppose the memory returns $(1,0,0)$. What happened?

**Student:** A zero was stored and the first cell flipped. I correct it to $(0,0,0)$.

**Lecturer:** Or a one was stored and the other two cells flipped. The first story requires a correction to zero, and the second requires a flag. The received word is the same, so no decoder can satisfy both. Three copies can correct one error, or they can detect two if correction is switched off, but they cannot do both duties together.

**Student:** Perhaps another code with two check bits does better than copying.

**Lecturer:** To exclude that, describe the code by its parity-check matrix $H$. It has $r$ rows and $n=k+r$ columns, one column per stored cell, check cells included. All arithmetic is modulo 2. A word $y$ is a codeword when $Hy=0$. If the stored word is $x$ and the error pattern is $e$, the decoder computes the syndrome

$$s=H(x+e)=He ,$$

which is the sum of the columns belonging to the flipped cells.

**Student:** So what must the columns satisfy?

**Lecturer:** No one, two or three different columns may sum to zero. Otherwise there is a nonzero codeword $c$ of weight 1, 2 or 3, and each case produces a conflict with the zero codeword:

- Weight 1: receiving $c$ means either "$c$ without error" or "zero with one error".
- Weight 2: flipping one of the two ones of $c$ gives a word that is one error from $c$ and one error from zero.
- Weight 3: keeping one of the three ones of $c$ gives a word that is one error from zero and two errors from $c$.

In the first two cases the decoder would have to return two different codewords. In the third it would have to correct and flag at once.

**Student:** That shows the condition is necessary. Is it sufficient?

**Lecturer:** Yes. With no zero column and no repeated column, single errors have nonzero, mutually different syndromes, so they can be located. A double error has a nonzero syndrome because its two columns differ. That syndrome is no single column, because three columns would then sum to zero or one column would itself be zero. The decoder can therefore flag it.

## The four-cell model

**Student:** Back to one data bit, then. With $r=2$ I need three columns of length two.

**Lecturer:** They must be nonzero and different, and there are three nonzero vectors of length two: $(1,0)$, $(0,1)$ and $(1,1)$. You have to use all of them, and their sum is zero. So every code with $k=1$ and $r=2$ fails, not just yours. With $r=1$ you need two different nonzero columns of length one, and there is one such vector. Three check bits are the least that could work.

**Student:** Could work. Show me that they do.

**Lecturer:** Order the cells as $(d,c_1,c_2,c_3)$, with the data bit first, and take

$$H=\begin{pmatrix}1&1&0&0\\1&0&1&0\\1&0&0&1\end{pmatrix}.$$

The condition $Hy=0$ gives $c_1=c_2=c_3=d$. The codewords are $(0,0,0,0)$ and $(1,1,1,1)$. Every column has odd weight, and the sum of three odd-weight vectors has odd weight, so it cannot be zero. The columns are also nonzero and different. The condition holds.

**Student:** List what the decoder does. I want to see that nothing is left ambiguous.

**Lecturer:** There are eight syndromes, and they divide as follows.

| Syndrome | Number of syndromes | Error with at most two flips | Action |
|---|---|---|---|
| zero | 1 | none | accept |
| odd weight | 4 | one cell | flip that cell |
| even weight, not zero | 3 | two cells | flag |

**Student:** There are six pairs of cells but three flagging syndromes.

**Lecturer:** Each flagging syndrome belongs to two pairs. For example, flipping $d$ and $c_1$ gives $(1,1,1)+(1,0,0)=(0,1,1)$. Flipping $c_2$ and $c_3$ also gives $(0,1,1)$. The double error is detected but cannot be located.

**Student:** Give me a probability. Otherwise "corrects one, detects two" stays a slogan.

**Lecturer:** Let each cell flip independently with probability $p$. Three or four flips defeat this code. The four columns sum to zero, so three flipped cells produce the syndrome of the remaining cell. The decoder flips that one too and returns the wrong codeword. Four flips produce a zero syndrome, and the wrong word is accepted. The three outcomes are therefore

$$P_\text{right}=(1-p)^4+4p(1-p)^3,$$

$$P_\text{flag}=6p^2(1-p)^2,$$

$$P_\text{silent}=4p^3(1-p)+p^4 .$$

They add to one. For an assumed flip probability $p=$ 0.0001, the model gives a flag with probability 6.00 × 10⁻⁸ and a silent fault with probability 4.00 × 10⁻¹².

## From one data bit to any number

**Student:** For one bit you ran out of vectors of length two. For a long word you can't go through all the matrices.

**Lecturer:** A count replaces the search. Let $h_1,\dots,h_n$ be the columns of any SEC-DED code. Write down these two lists:

$$h_1,\ h_2,\ \dots,\ h_n \qquad\text{and}\qquad h_1+h_2,\ \dots,\ h_1+h_n .$$

I claim that all $2n-1$ vectors are nonzero and different.

**Student:** The first list is clear. In the second, $h_1+h_i=h_1+h_j$ would give $h_i=h_j$, so those differ as well. And $h_1+h_j$ is nonzero because $h_1\ne h_j$. But why can't a sum from the second list equal a column from the first?

**Lecturer:** Suppose $h_1+h_j=h_m$. If $m=1$, then $h_j=0$. If $m=j$, then $h_1=0$. For any other $m$, three different columns sum to zero. All three are forbidden. There are $2^r-1$ nonzero vectors of length $r$, so

$$2n-1\le 2^r-1\quad\Longrightarrow\quad n=k+r\le 2^{\,r-1}.$$

This is the lower limit on check bits, and it applies to every binary linear SEC-DED code.

**Student:** Does the four-cell model reach it?

**Lecturer:** With equality. Its columns are $(1,1,1)$, $(1,0,0)$, $(0,1,0)$ and $(0,0,1)$. Adding $(1,1,1)$ to each of the other three gives $(0,1,1)$, $(1,0,1)$ and $(1,1,0)$. Together these are all seven nonzero vectors of length three. No vector is left over, and $2^{3-1}=1+3$.

**Student:** A limit can be correct and still be out of reach for larger words.

**Lecturer:** The odd-weight construction reaches it for every $r$ that satisfies the inequality. Flipping the first entry of a vector pairs each odd-weight vector with an even-weight one, so half of all $2^r$ vectors have odd weight. That makes $2^{r-1}$ available columns. Give the $r$ check cells the columns of weight one. Then

$$2^{\,r-1}-r$$

odd-weight columns remain for data. If this number is at least $k$, choose any $k$ of them, all different. The parity argument from the small model applies unchanged: three odd-weight columns cannot sum to zero.

**Student:** And the weight-one columns make the check bits computable?

**Lecturer:** Yes. Each row of $H$ then contains one check cell, so that check bit equals the sum of the data bits marked in the same row. Any data word can be encoded.

**Student:** Must the columns have odd weight, then?

**Lecturer:** No, the counting proof never used parity. In the small model, add the second row of $H$ to the first. The columns become $(0,1,1)$, $(1,0,0)$, $(1,1,0)$ and $(0,0,1)$. Two of them have even weight, yet the codewords are unchanged, because adding one check equation to another does not change the solutions. Odd weight is a sufficient choice that attains the limit.

## The DRAM word

**Student:** Now the module word, with $k=$ 64.

**Lecturer:** Tabulate the largest data length $2^{r-1}-r$ for each $r$.

| Check bits $r$ | Odd-weight columns $2^{r-1}$ | Largest $k$ |
|---|---|---|
| 3 | 4 | 1 |
| 4 | 8 | 4 |
| 5 | 16 | 11 |
| 6 | 32 | 26 |
| 7 | 64 | 57 |
| 8 | 128 | 120 |

Going from $r$ to $r+1$ changes the largest $k$ by $2^{r-1}-1$, which is never negative for $r\ge1$. So once a value of $r$ is too small, all smaller values are too small as well.

**Student:** Seven check bits miss by a few data bits. The requirement is $r=$ 8, and the stored word has 72 cells.

**Lecturer:** Correct. With seven check bits the word would have 71 cells, but the limit is 64. With eight, the limit is 128 cells. The check bits amount to 12.5 percent of the data bits.

**Student:** I learned that a single-error-correcting code for this word needs seven check bits. Is the eighth the price of detecting double errors?

**Lecturer:** It is, and the price is one bit for every $k$. Single-error correction alone needs $n$ different nonzero columns. With $s$ check bits that means

$$k+s\le 2^s-1 .$$

Put $r=s+1$ into the SEC-DED condition and you get $k+s+1\le2^s$, which is the same inequality. The smallest $r$ is therefore the smallest $s$ plus one.

**Student:** Then why not protect each data bit with your four-cell code? It meets the limit with equality, and the long word does not.

**Lecturer:** Equality means that no column is spare for that $r$. It does not mean that the overhead is small. Separate four-cell codes would need 192 check bits for this word, against 8 for the joint code. Even two separate halves cost more. Each half has 32 data bits, which the table assigns to $r=7$, so the two halves need 14 check bits. In return, the separate codes can correct one error in each block.

**Student:** Give me a definite matrix for the long word, not just an existence argument.

**Lecturer:** For $r=8$, use these columns:

- the 8 columns of weight one, for the check cells;
- all 56 columns of weight three, for data;
- the 8 columns of weight seven, for the remaining data bits.

The last two groups supply exactly 64 data columns. All columns are different and have odd weight, so the SEC-DED condition is met. The unused odd-weight vectors are the 56 vectors of weight five.

**Student:** What does the decoder do if it sees one of those?

**Lecturer:** It flags the word, since no single error produces such a syndrome. Here the long word differs from the small model. Take three flips: the data cell whose column has ones in rows 1, 2 and 3, and the check cells of rows 4 and 5. The syndrome has weight five, and the word is flagged.

**Student:** So the long word detects triple errors?

**Lecturer:** Some of them. Flip the check cells of rows 1, 2 and 3 instead. The syndrome has ones in those three rows, which is the column of a data cell. The decoder flips that healthy cell and reports a successful correction. In the four-cell model every triple error ends this way, because every odd-weight syndrome is assigned to a cell.

**Student:** Then put the same flip probability into the long word.

**Lecturer:** Keep independent flips and the assumed $p=$ 0.0001. Without check bits, at least one of the data bits is wrong with probability

$$1-(1-p)^k ,$$

which is 0.00638. With the code, two flips are flagged, and they occur with probability

$$\binom n2p^2(1-p)^{n-2},$$

which is 2.54 × 10⁻⁵. A silent fault needs at least three flips, so its probability obeys

$$P_\text{silent}<\sum_{j=3}^{n}\binom nj p^j(1-p)^{n-j},$$

and the right-hand side is 5.93 × 10⁻⁸. The inequality is strict because some triple errors are flagged, as you just saw. These values belong to the model with the assumed $p$.

**Student:** Let me state the comparison, then. In the four-cell model, two check bits fail because the three available columns sum to zero, and three check bits work with every odd-weight column in use. For general $k$, the same obstruction becomes the count $2n-1\le2^r-1$, and the same parity argument supplies the code.

**Lecturer:** Yes. The least number of check bits is the smallest $r$ with $2^{r-1}\ge k+r$. It is 3 for one data bit and 8 for the 64-bit module word.